# Forbes's Approximation to the Field-Emission Barrier Function: Error Bound and Use: a numerical check

```python
"""Result under test: for the image-rounded triangular tunnel barrier, the
approximation w(f) = 1 - f + (f/6) ln f exceeds the exact WKB barrier function
v(f) by d(f), with 0 < d < 0.0031 for 0 < f < 1.
f   : scaled field, e^3 F / (4 pi eps0 eps phi^2); barrier vanishes at f = 1
v   : WKB exponent divided by that of the bare triangular barrier (G0)
phi : barrier height (eV); F : field (V/nm); eps : image permittivity
mass: tunnelling mass / free-electron mass; lengths in nm, energies in eV
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk, ellipkm1, digamma, airy


def v_exact(f):
    x2 = (1 + np.sqrt(1 - f)) / 2
    x1 = f / (4 * x2)
    ratio = x1 / x2
    return np.sqrt(x2) * (ellipe(1 - ratio) - 2 * x1 * ellipkm1(ratio))


def v_forbes(f):
    return 1 - f + f * np.log(f) / 6


def error(f):
    return v_forbes(f) - v_exact(f)


def source(f):
    return (-2 / f - 3 * np.log(f) / (1 - f)) / 96


def upper(f):
    return (-2 * f * np.log(f) + 6 * (1 + f) * np.log(1 + f)
            - 12 * f * np.log(2)) / 96


# Elliptic formula against direct quadrature of the defining integral
def v_quadrature(f):
    half = np.sqrt(1 - f) / 2
    return 1.5 * quad(lambda t: (half * np.cos(t))**2
                      / np.sqrt(0.5 + half * np.sin(t)),
                      -np.pi / 2, np.pi / 2, epsabs=1e-12, limit=200)[0]


for f in (0.01, 0.1, 0.3, 0.6, 0.9, 0.99):
    assert abs(v_exact(f) - v_quadrature(f)) < 1e-9
    y = np.sqrt(f)
    par = (1 - y) / (1 + y)
    other = np.sqrt(1 + y) * (ellipe(par) - y * ellipk(par))
    assert abs(other - v_quadrature(f)) < 1e-9

# Total-derivative identity behind the differential equation for v
xs, fs = sp.symbols("x f", positive=True)
P = xs - xs**2 - fs / 4
A = (4 * (1 - xs)**2 - fs) / 32
integrand = sp.sqrt(P) / sp.sqrt(xs)
identity = (fs * (1 - fs) * sp.diff(integrand, fs, 2)
            - sp.Rational(3, 16) * integrand
            - sp.diff(sp.sqrt(xs) * A / sp.sqrt(P), xs))
for xv, fv in ((0.5, 0.3), (0.3, 0.2), (0.7, 0.6), (0.45, 0.9)):
    value = identity.subs({xs: sp.Rational(str(xv)), fs: sp.Rational(str(fv))})
    assert abs(complex(sp.N(value, 30))) < 1e-12

# Differential equations by finite differences (truncation error sets tolerance)
h = 1e-3
for f in (0.2, 0.35, 0.5, 0.8):
    v2 = (v_exact(f + h) - 2 * v_exact(f) + v_exact(f - h)) / h**2
    assert abs(f * (1 - f) * v2 - 3 * v_exact(f) / 16) < 2e-6
    d2 = (error(f + h) - 2 * error(f) + error(f - h)) / h**2
    assert abs(d2 - 3 * error(f) / (16 * f * (1 - f)) - source(f)) < 5e-6
    u2 = (upper(f + h) - 2 * upper(f) + upper(f - h)) / h**2
    assert u2 < source(f) + 1e-5

# Behaviour at the two ends
slope_one = -3 * np.pi * np.sqrt(2) / 16
assert abs(-v_quadrature(1 - 1e-4) / 1e-4 - slope_one) < 2e-5
slope_error_one = -5 / 6 - slope_one
assert slope_error_one < 0
small = 1e-5
end_constant = 9 * np.log(2) / 8 + 3 / 16 - 1
assert abs(error(small) / small + np.log(small) / 48 - end_constant) < 1e-4

# Bounds on a dense grid, with extra points close to zero
grid = np.concatenate([np.geomspace(1e-6, 1e-3, 500, endpoint=False),
                       np.linspace(1e-3, 0.9999, 40001)])
errs = error(grid)
assert np.all(errs > 0)
assert np.all(errs < upper(grid))
assert np.sum(np.diff(np.sign(source(grid))) != 0) == 1
sign_change = brentq(source, 0.2, 0.8)
i = int(np.argmax(errs))
best = minimize_scalar(lambda f: -error(f), method="bounded",
                       bounds=(grid[i - 5], grid[i + 5]),
                       options={"xatol": 1e-9})
max_error = -best.fun
relative = errs / v_exact(grid)
j = int(np.argmax(relative))
upper_slope = (-2 * np.log(0.2) + 4 + 6 * np.log(1.2) - 12 * np.log(2)) / 96
fd_slope = (upper(0.2 + 1e-5) - upper(0.2 - 1e-5)) / 2e-5
assert abs(fd_slope - upper_slope) < 1e-8
tangent_bound = upper(0.2) + max(-0.2 * upper_slope, 0.3 * upper_slope)
assert np.max(upper(grid)) <= tangent_bound < 0.0031
assert max_error < 0.004

# Worked example: rough parameters for a metal/HfO2/metal capacitor
phi, mass, eps, film, field_mv = 2.0, 0.2, 4.0, 10.0, 3.0
F = 0.1 * field_mv
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm


def scaled_field(height=phi, field=F, perm=eps):
    return coul * field / (perm * height**2)


def triangle_exponent(height=phi, field=F, m=mass):
    return 4 * np.sqrt(m / kin) * height**1.5 / (3 * field)


def exponent(height=phi, field=F, m=mass, perm=eps, v=v_exact):
    return (triangle_exponent(height, field, m)
            * v(scaled_field(height, field, perm)))


image = coul / (4 * eps)
z_top = np.sqrt(image / F)


def one_image(z):
    return phi - F * z - image / z


def two_images(z):
    u = z / film
    return phi - F * z - image / film * (-2 * np.euler_gamma
                                         - digamma(u) - digamma(1 - u))


def direct_exponent(barrier, gap=np.inf):
    z1 = brentq(barrier, 1e-3, z_top)
    z2 = brentq(barrier, z_top, phi / F)
    mid, half = (z1 + z2) / 2, (z2 - z1) / 2

    def integrand_theta(t):
        b = max(barrier(mid + half * np.sin(t)), 0.0)
        return np.sqrt(mass / kin * b * (1 - b / gap)) * half * np.cos(t)
    value = quad(integrand_theta, -np.pi / 2, np.pi / 2, limit=200)[0]
    return 2 * value, z1, z2


f0 = scaled_field()
G0 = triangle_exponent()
G = exponent()
G_direct, z_in, z_out = direct_exponent(one_image)
assert abs(G_direct - G) < 1e-5
assert z_out < film
G_two = direct_exponent(two_images)[0]
G_gap = direct_exponent(one_image, gap=6.0)[0]


# Current: supply of normal energies W (from the Fermi level) times exp(-G)
def current(temp, v=v_exact):
    W = np.linspace(-1.4, 1.4, 8001)
    if temp == 0:
        supply = np.maximum(-W, 0)
    else:
        kT = const.k * temp / const.e
        supply = kT * np.logaddexp(0, -W / kT)
    integral = trapezoid(supply * np.exp(-exponent(phi - W, v=v)), W)
    pref = const.e * mass * const.m_e / (2 * np.pi**2 * const.hbar**3)
    return pref * integral * const.e**2 * 1e-4           # A/cm^2


J0, J300, J398 = current(0), current(300), current(398)
J300_forbes = current(300, v_forbes)
ratio_fermi = np.exp(-G0 * error(f0))
assert J300_forbes < J300
assert abs(J300_forbes / J300 - ratio_fermi) < 0.01

# Exact triangular-barrier transmission, metal band depth 5 eV
depth = 5.0
k_metal = np.sqrt(depth / kin)
length = (kin / (mass * F))**(1 / 3)
ai, aip, bi, bip = airy(phi / (F * length))
psi, dpsi = bi + 1j * ai, -(bip + 1j * aip) / length
incident = (psi + dpsi / mass / (1j * k_metal)) / 2
T_airy = 1 / (mass * np.pi * length * k_metal * abs(incident)**2)
wkb_factor = T_airy / np.exp(-G0)
r = np.sqrt(phi * mass / kin) / (mass * k_metal)
assert abs(wkb_factor / (4 * r / (1 + r * r)) - 1) < 0.06

# Rough two-step trap current: e * attempt rate * density * exp(-G/2)
attempt = 1e13
trap_density = J300 / (const.e * attempt * np.exp(-G / 2))

# Error in the transmission grows as the field falls
low_error = [(q, triangle_exponent(field=0.1 * q)
              * error(scaled_field(field=0.1 * q))) for q in (0.5, 1.0, 3.0)]
assert low_error[0][1] > low_error[1][1] > low_error[2][1]

print("f, exact v, Forbes w, difference d (dimensionless)")
for f in (0.01, 0.05, 0.1, 0.2, 0.3, 0.5, 0.7, 0.9):
    print(f"  {f:.2f}  {v_exact(f):.6f}  {v_forbes(f):.6f}  {error(f):.6f}")
print(f"largest d: {max_error:.6f} at f = {best.x:.4f}")
print(f"largest d/v: {100 * relative[j]:.3f} % at f = {grid[j]:.3f}")
print(f"sign change of source S at f = {sign_change:.4f}")
print(f"slope of v at f=1: {slope_one:.6f}; of w: {-5/6:.6f}")
print(f"slope of d at f=1: {slope_error_one:.6f}")
print(f"small-f constant in d/f: {end_constant:.5f}")
print(f"U(0.2) = {upper(0.2):.6f}, U'(0.2) = {upper_slope:.6f}")
print(f"tangent bound on U: {tangent_bound:.6f}")
print(f"barrier height: {phi:.1f} eV; mass ratio: {mass:.1f}")
print(f"image permittivity: {eps:.1f}; film: {film:.1f} nm")
print(f"field: {field_mv:.1f} MV/cm; film voltage: {F * film:.1f} V")
print(f"hbar^2/(2 m_e): {kin:.6f} eV nm^2")
print(f"e^2/(4 pi eps0): {coul:.6f} eV nm")
print(f"scaled field f: {f0:.5f}")
print(f"barrier lowering: {phi * np.sqrt(f0):.4f} eV")
print(f"turning points: {z_in:.4f} and {z_out:.4f} nm")
print(f"v exact: {v_exact(f0):.6f}; Forbes: {v_forbes(f0):.6f}")
print(f"d at this field: {error(f0):.6f}")
print(f"G0: {G0:.4f}; G = G0 v: {G:.4f}; by quadrature: {G_direct:.4f}")
print(f"transmission exp(-G): {np.exp(-G):.3e}")
print(f"exponent error G0 d: {G0 * error(f0):.5f}")
print(f"Forbes/exact transmission at Fermi level: {ratio_fermi:.4f}")
print(f"current density at 300 K, exact v: {J300:.3e} A/cm2")
print(f"Forbes/exact current at 300 K: {J300_forbes / J300:.4f}")
for q, e_low in low_error:
    print(f"thick film, {q:.1f} MV/cm: exponent error {e_low:.4f}")
print("Neglected effects, as factors on current or transmission:")
print(f"  300 K / 0 K current: {J300 / J0:.2f}")
print(f"  398 K / 0 K current: {J398 / J0:.2f}")
print(f"  second-electrode image: {np.exp(G - G_two):.3f}")
print(f"  permittivity 20 for 4: {np.exp(G - exponent(perm=20.0)):.3f}")
print(f"  two-band dispersion, gap 6 eV: {np.exp(G - G_gap):.1f}")
print(f"  Airy/WKB, triangle, band depth {depth:.0f} eV: {wkb_factor:.2f}")
print(f"  barrier +0.1 eV: {np.exp(G - exponent(phi + 0.1)):.3f}")
print(f"  mass +10 %: {np.exp(G - exponent(m=1.1 * mass)):.3f}")
print(f"field / rough breakdown field of 5 MV/cm: {field_mv / 5:.2f}")
print(f"trap attempt rate assumed: {attempt:.0e} 1/s")
print(f"trap density for equal current: {trap_density:.1e} cm^-2")
print("verified")
```

Output:

```
f, exact v, Forbes w, difference d (dimensionless)
  0.01  0.981682  0.982325  0.000643
  0.05  0.923357  0.925036  0.001678
  0.10  0.859439  0.861624  0.002185
  0.20  0.743988  0.746352  0.002364
  0.30  0.637686  0.639801  0.002116
  0.50  0.440950  0.442238  0.001288
  0.70  0.257856  0.258388  0.000532
  0.90  0.084115  0.084196  0.000081
largest d: 0.002377 at f = 0.1757
largest d/v: 0.332 % at f = 0.296
sign change of source S at f = 0.4664
slope of v at f=1: -0.833041; of w: -0.833333
slope of d at f=1: -0.000293
small-f constant in d/f: -0.03271
U(0.2) = 0.003051, U'(0.2) = -0.000052
tangent bound on U: 0.003062
barrier height: 2.0 eV; mass ratio: 0.2
image permittivity: 4.0; film: 10.0 nm
field: 3.0 MV/cm; film voltage: 3.0 V
hbar^2/(2 m_e): 0.038100 eV nm^2
e^2/(4 pi eps0): 1.439965 eV nm
scaled field f: 0.02700
barrier lowering: 0.3286 eV
turning points: 0.0453 and 6.6214 nm
v exact: 0.955535; Forbes: 0.956747
d at this field: 0.001212
G0: 28.8016; G = G0 v: 27.5209; by quadrature: 27.5209
transmission exp(-G): 1.116e-12
exponent error G0 d: 0.03492
Forbes/exact transmission at Fermi level: 0.9657
current density at 300 K, exact v: 1.341e-05 A/cm2
Forbes/exact current at 300 K: 0.9656
thick film, 0.5 MV/cm: exponent error 0.0625
thick film, 1.0 MV/cm: exponent error 0.0516
thick film, 3.0 MV/cm: exponent error 0.0349
Neglected effects, as factors on current or transmission:
  300 K / 0 K current: 1.82
  398 K / 0 K current: 3.18
  second-electrode image: 1.169
  permittivity 20 for 4: 0.376
  two-band dispersion, gap 6 eV: 14.7
  Airy/WKB, triangle, band depth 5 eV: 1.90
  barrier +0.1 eV: 0.110
  mass +10 %: 0.261
field / rough breakdown field of 5 MV/cm: 0.60
trap attempt rate assumed: 1e+13 1/s
trap density for equal current: 7.9e+06 cm^-2
verified
```
